# Shortest-path ring statistics in periodic cells with bond translations: a numerical check

```python
"""Shortest-path rings of a periodic network, counted with lattice translations.

Result under test: walks over (atom, cell translation), closed only when the
summed translation is zero, with distances measured in the infinite net, give
the exact ring counts per cell.  The eight-atom diamond cell then has no
four-rings and 16 six-rings, while an unlabelled search reports 36 four-rings.

Symbols: a network is a list; entry u holds tuples (v, x, y, z), meaning that
atom u of the home cell is bonded to atom v of cell (x, y, z).  A ring of size L
is a loop whose members k steps apart have graph distance min(k, L-k).
The wrap length is the number of bonds in the shortest loop around the cell.
Lengths are in nm, temperatures in K, site stiffness in N/m.
"""
from itertools import product
from math import factorial, prod, sqrt, pi, exp, tanh
import numpy as np
from scipy import constants
from scipy.special import ndtr


def find_bonds(cell, frac, cutoff):
    """All bonds shorter than cutoff, over every periodic image in reach."""
    heights = 1 / np.linalg.norm(np.linalg.inv(cell), axis=0)
    reach = [int(cutoff / h) + 1 for h in heights]
    network = [[] for _ in frac]
    for shift in product(*(range(-r, r + 1) for r in reach)):
        delta = (frac[None] - frac[:, None] + np.array(shift)) @ cell
        r = np.linalg.norm(delta, axis=2)
        for u, v in np.argwhere((r > 1e-6) & (r < cutoff)):
            network[u].append((int(v), *shift))
    return network


def move(place, t):
    return (place[0], place[1] + t[0], place[2] + t[1], place[3] + t[2])


def lifted_distances(network, root, depth):
    """Graph distances in the infinite net from atom root of the home cell."""
    start = (root, 0, 0, 0)
    dist, frontier = {start: 0}, [start]
    for d in range(1, depth + 1):
        following = []
        for place in frontier:
            for bond in network[place[0]]:
                new = move(bond, place[1:])
                if new not in dist:
                    dist[new] = d
                    following.append(new)
        frontier = following
    return dist


def labelled_rings(network, max_size):
    """Shortest-path rings per cell, from walks that carry translations."""
    tables = [lifted_distances(network, u, max_size // 2)
              for u in range(len(network))]

    def extend(path, size):
        k = len(path)
        u, x, y, z = path[-1]
        if k == size:      # same atom AND zero summed translation
            return int(any((v, x + a, y + b, z + c) == path[0]
                           for v, a, b, c in network[u]))
        total = 0
        for v, a, b, c in network[u]:
            X, Y, Z = x + a, y + b, z + c
            for j, (w, p, q, r) in enumerate(path):
                gap = k - j
                if tables[w].get((v, X - p, Y - q, Z - r)) != min(gap, size - gap):
                    break
            else:
                total += extend(path + [(v, X, Y, Z)], size)
        return total

    counts = {}
    for size in range(3, max_size + 1):
        walks = sum(extend([(u, 0, 0, 0)], size) for u in range(len(network)))
        assert walks % (2 * size) == 0
        counts[size] = walks // (2 * size)
    return counts


def plain_distances(graph):
    table = []
    for root in range(len(graph)):
        dist = [-1] * len(graph)
        dist[root] = 0
        queue = [root]
        for u in queue:
            for v in graph[u]:
                if dist[v] < 0:
                    dist[v] = dist[u] + 1
                    queue.append(v)
        table.append(dist)
    return table


def plain_search(graph, max_size):
    """All simple loops of an unlabelled graph, and its shortest-path rings."""
    dist = plain_distances(graph)
    loops = []

    def grow(path):
        root = path[0]
        for v in graph[path[-1]]:
            if v == root:
                if len(path) > 2 and path[1] < path[-1]:
                    loops.append(tuple(path))
            elif (v > root and v not in path
                  and dist[root][v] <= max_size - len(path)):
                grow(path + [v])

    for root in range(len(graph)):
        grow([root])
    counts = {size: 0 for size in range(3, max_size + 1)}
    for loop in loops:
        n = len(loop)
        if all(dist[loop[i]][loop[j]] == min(j - i, n - j + i)
               for i in range(n) for j in range(i + 1, n)):
            counts[n] += 1
    return loops, counts


def fold(network):
    """Forget the translations."""
    return [sorted({bond[0] for bond in bonds}) for bonds in network]


def replicate(network, m):
    """Unlabelled graph of an m x m x m block with periodic boundaries."""
    cells = list(product(range(m), repeat=3))
    index = {(u, *c): i for i, (c, u) in
             enumerate(product(cells, range(len(network))))}
    graph = [None] * len(index)
    for (u, *c), i in index.items():
        graph[i] = sorted({index[(b[0], *((c[k] + b[k + 1]) % m for k in range(3)))]
                           for b in network[u]})
    return graph


def wrap_length(network, m=1):
    """Shortest loop with nonzero translation, all components multiples of m."""
    best = 10**6
    for root in range(len(network)):
        start = (root, 0, 0, 0)
        seen, frontier, d = {start}, [start], 0
        while d + 1 < best:
            d += 1
            following = []
            for place in frontier:
                for bond in network[place[0]]:
                    new = move(bond, place[1:])
                    if new not in seen:
                        seen.add(new)
                        following.append(new)
                        if new[0] == root and all(t % m == 0 for t in new[1:]):
                            best = min(best, d)
            frontier = following
    return best


def link(network, p, q, add):
    """Add or remove the bond between two places of the infinite net."""
    for s, e in ((p, q), (q, p)):
        entry = move(e, tuple(-t for t in s[1:]))
        if add:
            network[s[0]].append(entry)
        else:
            network[s[0]].remove(entry)


def switch_bonds(network, rng):
    """Chain a-b-c-d: replace bonds ab, cd by bd, ac; refuse new triangles."""
    b = int(rng.integers(len(network)))
    home = (b, 0, 0, 0)
    order = rng.permutation(len(network[b]))
    a, c = network[b][order[0]], network[b][order[1]]
    d = move(network[c[0]][int(rng.integers(len(network[c[0]])))], c[1:])
    if len({a[0], b, c[0], d[0]}) < 4:
        return False
    near = {p: {move(e, p[1:]) for e in network[p[0]]} for p in (a, home, c, d)}
    if d in near[home] or a in near[c]:
        return False
    if (near[home] - {a}) & (near[d] - {c}) or (near[c] - {d}) & (near[a] - {home}):
        return False
    link(network, home, a, False)
    link(network, c, d, False)
    link(network, home, d, True)
    link(network, c, a, True)
    return True


def show(label, counts):
    print(label + ": " + ", ".join(f"{s}:{n}" for s, n in counts.items()))


# ---------- diamond cells ----------
a0, cutoff = 0.54, 0.30
fcc = np.array([[0, 0, 0], [.5, .5, 0], [.5, 0, .5], [0, .5, .5]])
frac8 = np.vstack([fcc, fcc + 0.25])
cell8 = a0 * np.eye(3)
net8 = find_bonds(cell8, frac8, cutoff)
frac64 = np.vstack([(frac8 + np.array(s)) / 2 for s in product(range(2), repeat=3)])
net64 = find_bonds(2 * cell8, frac64, cutoff)
primitive = a0 / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
net2 = find_bonds(primitive, np.array([[0, 0, 0], [.25, .25, .25]]), cutoff)
assert all(len(b) == 4 for net in (net2, net8, net64) for b in net)

rings8 = labelled_rings(net8, 12)
rings2 = labelled_rings(net2, 8)
rings64 = labelled_rings(net64, 8)
assert {s: n for s, n in rings8.items() if n} == {6: 16}
assert {s: n for s, n in rings2.items() if n} == {6: 4}
assert {s: n for s, n in rings64.items() if n} == {6: 128}

# unlabelled search of the same cells, and the translation of each loop
loops8, plain8 = plain_search(fold(net8), 8)
loops64, plain64 = plain_search(fold(net64), 8)
label = {(u, b[0]): np.array(b[1:]) for u in range(8) for b in net8[u]}
assert len(label) == 32          # one bond per pair, so labels are unique


def winding(loop):
    total = sum(label[loop[i - 1], loop[i]] for i in range(len(loop)))
    return tuple(sorted(abs(int(t)) for t in total))


four = [winding(loop) for loop in loops8 if len(loop) == 4]
six = [winding(loop) for loop in loops8 if len(loop) == 6]
assert plain8[4] == len(four) == 36 and (0, 0, 0) not in four
assert plain8[6] == 0            # folded distances destroy the true rings
assert six.count((0, 0, 0)) == rings8[6]

# distance law of diamond: sum of absolute bond-vector coordinates
e = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / 4
ball = lifted_distances(net8, 0, 6)
for (v, *T), d in ball.items():
    n = 4 * e @ (frac8[v] + np.array(T)) + (0.25 if v >= 4 else 0.0)
    assert np.allclose(n, np.rint(n)) and round(np.abs(n).sum()) == d

# number of false rings from geodesics to the wrapping translations
predicted = {}
for m, net, plain in ((1, net8, plain8), (2, net64, plain64)):
    walks = 0
    for T in product(range(-2, 3), repeat=3):
        n = [round(x) for x in 4 * m * e @ np.array(T)]
        if sum(map(abs, n)) == 4 * m:
            walks += factorial(2 * m)**2 // prod(factorial(abs(x)) for x in n)
    predicted[m] = 8 * m**3 * walks // (2 * 4 * m)
    assert wrap_length(net) == 4 * m
    assert predicted[m] == plain[4 * m]
assert plain64[6] == rings64[6]

# home images are arbitrary: relabelling must not change the counts
rng = np.random.default_rng(7)
s = rng.integers(-2, 3, size=(8, 3))
relabelled = [[move(b, tuple(int(t) for t in s[u] - s[b[0]])) for b in net8[u]]
              for u in range(8)]
assert relabelled != net8
assert labelled_rings(relabelled, 8) == {k: rings8[k] for k in range(3, 9)}

# true four-rings survive, even in a one-atom cell
cubic = labelled_rings(find_bonds(np.eye(3), np.zeros((1, 3)), 1.2), 8)
assert {k: n for k, n in cubic.items() if n} == {4: 3, 6: 4}

# ---------- disordered fourfold network ----------
disordered = [list(b) for b in net64]
switches = 0
while switches < 12:
    switches += switch_bonds(disordered, rng)
assert all(len(b) == 4 for b in disordered)
rings_dis = labelled_rings(disordered, 8)
plain_dis = plain_search(fold(disordered), 8)[1]
wrap_dis, wrap_big = wrap_length(disordered), wrap_length(disordered, 2)
big = replicate(disordered, 2)
plain_big = plain_search(big, 8)[1]
assert wrap_big > 8
assert all(plain_big[k] == 8 * rings_dis[k] for k in rings_dis)
assert all(plain_dis[k] == rings_dis[k] for k in rings_dis if k < wrap_dis)
assert plain_dis[wrap_dis] > rings_dis[wrap_dis]

# ---------- errors of the bond list ----------
wide = find_bonds(2 * cell8, frac64, 0.42)
second = [[b for b in wide[u] if b not in net64[u]] for u in range(64)]
assert all(len(b) == 12 for b in second)
missed_net = [list(b) for b in net64]
link(missed_net, (0, 0, 0, 0), net64[0][0], False)
extra_net = [list(b) for b in net64]
link(extra_net, (0, 0, 0, 0), second[0][0], True)
rings_missed, rings_extra = labelled_rings(missed_net, 8), labelled_rings(extra_net, 8)

d1, d2 = a0 * sqrt(3) / 4, a0 / sqrt(2)
stiffness, mass = 70.0, 28 * constants.atomic_mass
omega = sqrt(stiffness / mass)


def inside_probability(d, R, s):
    """Chance that a pair at mean separation vector of length d is within R."""
    return (ndtr((R - d) / s) - ndtr(-(R + d) / s) - s / (d * sqrt(2 * pi))
            * (exp(-(R - d)**2 / (2 * s * s)) - exp(-(R + d)**2 / (2 * s * s))))


def outside_probability(d, R, s):
    """Complement, written without subtraction from one."""
    return (ndtr((d - R) / s) + ndtr(-(R + d) / s) + s / (d * sqrt(2 * pi))
            * (exp(-(R - d)**2 / (2 * s * s)) - exp(-(R + d)**2 / (2 * s * s))))


thermal = {}
for temperature in (300.0, 1500.0):
    kT = constants.k * temperature
    x = constants.hbar * omega / kT
    ratio = (x / 2) / tanh(x / 2)
    levels = np.arange(2000)
    weights = np.exp(-x * levels)
    variance = (constants.hbar / (2 * mass * omega)
                * ((2 * levels + 1) * weights).sum() / weights.sum())
    assert abs(variance / (ratio * kT / stiffness) - 1) < 1e-9
    sigma = sqrt(variance) * 1e9
    spread = sqrt(2) * sigma
    thermal[temperature] = (sigma, ratio,
                            128 * outside_probability(d1, cutoff, spread),
                            384 * inside_probability(d2, cutoff, spread))

sigma_hot, _, missed_hot, extra_hot = thermal[1500.0]
snapshots = 4000
u = rng.normal(0, sigma_hot, size=(snapshots, 64, 3))
missed_count, extra_count = np.zeros(snapshots), np.zeros(snapshots)
for net, tally, missing in ((net64, missed_count, True), (second, extra_count, False)):
    for i in range(64):
        for v, *T in net[i]:
            if v > i:
                r0 = (frac64[v] - frac64[i] + np.array(T)) * 2 * a0
                r = np.linalg.norm(r0 + u[:, v] - u[:, i], axis=1)
                tally += (r >= cutoff) if missing else (r < cutoff)
for tally, expected in ((missed_count, missed_hot), (extra_count, extra_hot)):
    error = tally.std(ddof=1) / sqrt(snapshots)
    assert error > 0 and abs(tally.mean() - expected) < 5 * error  # sampling noise

# ---------- report ----------
print(f"cubic lattice parameter: {a0:.2f} nm; bond cutoff: {cutoff:.2f} nm")
print(f"first, second neighbour distance: {d1:.4f}, {d2:.4f} nm")
print("Ring lists below are size:count per cell")
show("diamond, 8 atoms, unlabelled", plain8)
show("diamond, 8 atoms, labelled", rings8)
print("false four-rings along <100>, <110>:", four.count((0, 0, 1)), four.count((0, 1, 1)))
print("six-loops of folded 8-atom graph, all:", len(six))
print("six-loops of folded 8-atom graph, zero translation:", six.count((0, 0, 0)))
show("diamond, 2 atoms, labelled", rings2)
show("diamond, 64 atoms, unlabelled", plain64)
show("diamond, 64 atoms, labelled", rings64)
print("wrap length, 8 and 64 atoms:", wrap_length(net8), wrap_length(net64), "bonds")
print("false rings predicted at wrap length, 8 and 64 atoms:", predicted[1], predicted[2])
print("six-rings through each diamond atom:", rings8[6] * 6 // 8)
show("simple cubic, 1 atom, labelled", cubic)
print("bond switches in disordered 64-atom network:", switches)
print("wrap length, disordered 64-atom cell:", wrap_dis, "bonds")
print("wrap length, its 512-atom replica:", wrap_big, "bonds")
show("disordered, 64 atoms, unlabelled", plain_dis)
show("disordered, 64 atoms, labelled", rings_dis)
show("disordered, 512 atoms, unlabelled", plain_big)
show("64-atom diamond, one bond missed, labelled", rings_missed)
show("64-atom diamond, one spurious bond, labelled", rings_extra)
print(f"site stiffness: {stiffness:.0f} N/m; mass: {mass / constants.atomic_mass:.0f} u")
for temperature, (sigma, ratio, missed, extra) in thermal.items():
    print(f"{temperature:.0f} K: rms displacement per axis {sigma:.4f} nm")
    print(f"{temperature:.0f} K: quantum/classical variance {ratio:.3f}")
    print(f"{temperature:.0f} K: missed bonds per 64-atom snapshot {missed:.2e}")
    print(f"{temperature:.0f} K: spurious bonds per 64-atom snapshot {extra:.2e}")
print(f"1500 K sampled missed bonds per snapshot: {missed_count.mean():.3f}")
print(f"1500 K sampled spurious bonds per snapshot: {extra_count.mean():.3f}")
print("random snapshots:", snapshots)
print("every check passed")
```

Running it gives:

```
cubic lattice parameter: 0.54 nm; bond cutoff: 0.30 nm
first, second neighbour distance: 0.2338, 0.3818 nm
Ring lists below are size:count per cell
diamond, 8 atoms, unlabelled: 3:0, 4:36, 5:0, 6:0, 7:0, 8:0
diamond, 8 atoms, labelled: 3:0, 4:0, 5:0, 6:16, 7:0, 8:0, 9:0, 10:0, 11:0, 12:0
false four-rings along <100>, <110>: 24 12
six-loops of folded 8-atom graph, all: 96
six-loops of folded 8-atom graph, zero translation: 16
diamond, 2 atoms, labelled: 3:0, 4:0, 5:0, 6:4, 7:0, 8:0
diamond, 64 atoms, unlabelled: 3:0, 4:0, 5:0, 6:128, 7:0, 8:912
diamond, 64 atoms, labelled: 3:0, 4:0, 5:0, 6:128, 7:0, 8:0
wrap length, 8 and 64 atoms: 4 8 bonds
false rings predicted at wrap length, 8 and 64 atoms: 36 912
six-rings through each diamond atom: 12
simple cubic, 1 atom, labelled: 3:0, 4:3, 5:0, 6:4, 7:0, 8:0
bond switches in disordered 64-atom network: 12
wrap length, disordered 64-atom cell: 5 bonds
wrap length, its 512-atom replica: 10 bonds
disordered, 64 atoms, unlabelled: 3:0, 4:1, 5:19, 6:67, 7:148, 8:104
disordered, 64 atoms, labelled: 3:0, 4:1, 5:16, 6:50, 7:58, 8:7
disordered, 512 atoms, unlabelled: 3:0, 4:8, 5:128, 6:400, 7:464, 8:56
64-atom diamond, one bond missed, labelled: 3:0, 4:0, 5:0, 6:122, 7:0, 8:0
64-atom diamond, one spurious bond, labelled: 3:1, 4:0, 5:2, 6:126, 7:0, 8:0
site stiffness: 70 N/m; mass: 28 u
300 K: rms displacement per axis 0.0080 nm
300 K: quantum/classical variance 1.080
300 K: missed bonds per 64-atom snapshot 3.98e-07
300 K: spurious bonds per 64-atom snapshot 6.80e-11
1500 K: rms displacement per axis 0.0172 nm
1500 K: quantum/classical variance 1.003
1500 K: missed bonds per 64-atom snapshot 5.56e-01
1500 K: spurious bonds per 64-atom snapshot 1.16e-01
1500 K sampled missed bonds per snapshot: 0.562
1500 K sampled spurious bonds per snapshot: 0.112
random snapshots: 4000
every check passed
```
